# Counting ferroelectric domain states of a cubic perovskite: test program

```python
# Result under test: a uniform polarization P in a cubic perovskite gives
# 6 (P along <100>), 12 (<110>) or 8 (<111>) domain states.
# The states are counted in two unrelated ways:
#   (1) distinct atomic structures made by the parent symmetry operations;
#   (2) lowest minima of a cubic Landau energy, found by descent.
# Landau energy in units of U0, with p = P/P0 and x_i = p_i^2:
#   f = -2 s + s^2 + a (x1 x2 + x2 x3 + x3 x1) + b x1 x2 x3 + k.x - e.p
# s = x1+x2+x3; k = added quadratic terms (stress, surface charge);
# e = reduced electric field.
import itertools
from collections import Counter
import numpy as np
from scipy.optimize import minimize
from scipy.constants import epsilon_0, k as k_B

# ---------- atoms of a 2x2x2 supercell, coordinates in half cell edges ----------
grid = np.array(list(itertools.product(range(4), repeat=3)))
odd_count = (grid % 2).sum(axis=1)   # 0: B ion, 1: oxygen, 3: A ion, 2: empty
shifts = [np.array(t) for t in itertools.product((0, 2), repeat=3)]


def site_index(r):
    return (r % 4) @ np.array([16, 4, 1])


# Parent point group: all orthogonal matrices that preserve the atoms.
candidates = np.array(list(itertools.product((-1, 0, 1), repeat=9)))
candidates = candidates.reshape(-1, 3, 3)
products = np.einsum('nij,nkj->nik', candidates, candidates)
orthogonal = candidates[(products == np.eye(3, dtype=int)).all(axis=(1, 2))]
parent = [W for W in orthogonal
          if (odd_count[site_index(grid @ W.T)] == odd_count).all()]
assert len(parent) == 48


def displaced_atoms(n, tilt=(0, 0, 0)):
    """Integer displacements for polarization along n, plus antiphase tilt."""
    n, tilt = np.array(n), np.array(tilt)
    field = np.zeros((64, 3), dtype=int)
    for i, r in enumerate(grid):
        odd = r % 2
        if odd.sum() == 0:
            field[i] = 3 * n
        elif odd.sum() == 3:
            field[i] = n
        elif odd.sum() == 1:
            sign = (-1) ** int(((r - odd) // 2).sum())
            field[i] = -2 * n - n * odd + sign * np.cross(tilt, odd)
    return field


def structure_orbit(field):
    """Number of distinct structures, kept point operations, kept translations."""
    seen, kept_points, kept_shifts = set(), {}, 0
    original = field.tobytes()
    for number, W in enumerate(parent):
        for t in shifts:
            image = np.zeros_like(field)
            image[site_index(grid @ W.T + t)] = field @ W.T
            key = image.tobytes()
            seen.add(key)
            if key == original:
                kept_points[number] = W
                kept_shifts += int((W == np.eye(3, dtype=int)).all())
    return len(seen), list(kept_points.values()), kept_shifts


names = ['tetragonal', 'orthorhombic', 'rhombohedral']
axes = {'tetragonal': (0, 0, 1), 'orthorhombic': (1, 1, 0),
        'rhombohedral': (1, 1, 1)}
expected = {'tetragonal': 6, 'orthorhombic': 12, 'rhombohedral': 8}
expected_strain = {'tetragonal': 3, 'orthorhombic': 6, 'rhombohedral': 4}
generic_strain = np.array([[2, 5, 11], [5, 3, 17], [11, 17, 7]])
generic_vector = np.array([2, 3, 7])

print('Parent point operations:', len(parent))
atom_count = {}
for name in names:
    n = np.array(axes[name])
    count, kept, kept_shifts = structure_orbit(displaced_atoms(n))
    atom_count[name] = count
    assert count == expected[name]
    assert kept_shifts == 8             # no primitive translation is lost
    assert count == len(parent) // len(kept)
    # The kept group must allow a polar vector along n and no other.
    allowed = sum(W @ generic_vector for W in kept)
    assert allowed.any() and not np.cross(allowed, n).any()
    # Most general strain allowed by the kept group, then its distinct images.
    strain = sum(W @ generic_strain @ W.T for W in kept)
    strains = {(W @ strain @ W.T).tobytes() for W in parent}
    assert len(strains) == expected_strain[name]
    vectors = np.array(sorted({tuple((W @ n).tolist()) for W in parent}))
    cosines = vectors @ n / (n @ n)
    angles = Counter(np.round(np.degrees(np.arccos(
        np.clip(cosines, -1, 1))), 1).tolist())
    text = ', '.join(f'{ang:.1f} deg x{num}'
                     for ang, num in sorted(angles.items()) if ang > 0)
    print(f'{name}: kept operations {len(kept)}, domain states {count}, '
          f'strain states {len(strains)}')
    print(f'  angles from one state to the others: {text}')

for label, n, target in [('(u,u,v)', (1, 1, 2), 24), ('(u,v,0)', (1, 2, 0), 24),
                         ('(u,v,w)', (1, 2, 3), 48)]:
    count = structure_orbit(displaced_atoms(n))[0]
    assert count == target
    print(f'Polarization along {label}: domain states {count}')
count, kept, kept_shifts = structure_orbit(displaced_atoms((1, 1, 1), (5, 5, 5)))
assert (count, len(kept), kept_shifts) == (16, 6, 4)
print(f'Rhombohedral with antiphase tilt: domain states {count}, '
      f'cell multiplication {8 // kept_shifts}')

# ---------- Landau energy ----------
zero = np.zeros(3)


def energy(p, a, b, k=zero, e=zero):
    x = p * p
    s = x.sum(axis=-1)
    pairs = x[..., 0] * x[..., 1] + x[..., 1] * x[..., 2] + x[..., 2] * x[..., 0]
    return -2 * s + s**2 + a * pairs + b * x.prod(axis=-1) + x @ k - p @ e


def gradient(p, a, b, k=zero, e=zero):
    x = p * p
    s = x.sum(axis=-1, keepdims=True)
    others = x[..., [1, 2, 0]] * x[..., [2, 0, 1]]
    return 2 * p * (-2 + 2 * s + a * (s - x) + b * others + k) - e


probe, h = np.array([0.4, -0.7, 0.9]), 1e-5
probe_args = (-0.6, 6.0, np.array([0.1, 0.2, 0.3]), np.array([0.3, 0.1, 0.2]))
numeric = [(energy(probe + h * d, *probe_args)
            - energy(probe - h * d, *probe_args)) / (2 * h) for d in np.eye(3)]
assert np.allclose(numeric, gradient(probe, *probe_args), atol=1e-7)

# Evenly spread starting points on a sphere, off the symmetry planes.
m = np.arange(200)
height = 1 - (2 * m + 1) / 200
azimuth = 0.3 + m * np.pi * (3 - np.sqrt(5))
radius = np.sqrt(1 - height**2)
starts = np.column_stack([radius * np.cos(azimuth),
                          radius * np.sin(azimuth), height])


def descend(p, a, b, k=zero, e=zero):
    p = p.copy()
    step = 1 / (40 + 2 * np.abs(k).max())
    for i in range(30000):
        g = gradient(p, a, b, k, e)
        if i % 50 == 0 and np.abs(g).max() < 1e-10:
            break
        p -= step * g
    assert np.abs(gradient(p, a, b, k, e)).max() < 1e-8
    return p


def lowest_states(a, b, k=zero, e=zero):
    ends = descend(starts, a, b, k, e)
    f = energy(ends, a, b, k, e)
    states = []
    for p in ends[f < f.min() + 1e-7]:
        if all(np.linalg.norm(p - q) > 1e-3 for q in states):
            states.append(p)
    return np.array(states), f.min()


# Without the sixth-order term the lowest states are never the twelve <110>.
for a in (-1.5, -0.6, -0.3, 0.3, 1.0, 3.0):
    found = len(lowest_states(a, 0.0)[0])
    assert found == (6 if a > 0 else 8)

# ---------- worked example: round model values ----------
P0 = 25.0              # uC/cm2
U0 = 3.0               # J/cm3; 1 uC/cm2 times 1 MV/cm is 1 J/cm3
cell_nm, block_nm, T = 0.4, 10.0, 300.0
poling = 0.01          # MV/cm
breakdown = 1.0        # MV/cm, rough
eps_background = 10.0  # rough
stress_MPa, strain_anisotropy = 100.0, 0.01
coefficients = {'tetragonal': (1.0, 0.0), 'orthorhombic': (-0.6, 6.0),
                'rhombohedral': (-0.6, 0.0)}
print(f'Inputs: P0 = {P0:.0f} uC/cm2, U0 = {U0:.0f} J/cm3, T = {T:.0f} K')
print(f'Inputs: cell edge {cell_nm} nm, block edge {block_nm:.0f} nm')
print(f'Inputs: poling field {poling} MV/cm, rough breakdown {breakdown} MV/cm')
print(f'Inputs: background permittivity {eps_background:.0f} (relative)')
print(f'Inputs: tension {stress_MPa:.0f} MPa, '
      f'strain anisotropy {100 * strain_anisotropy:.0f} %')

P_SI = P0 * 1e-2       # C/m2
depol_field = P_SI / (epsilon_0 * eps_background) * 1e-8            # MV/cm
depol_energy = P_SI**2 / (2 * epsilon_0 * eps_background) * 1e-6    # J/cm3
stress_energy = stress_MPa * strain_anisotropy                      # J/cm3
k_depol = np.array([0, 0, depol_energy / U0])
k_stress = np.array([0, 0, -stress_energy / U0])
fields = {'[001]': (0, 0, 1), '[110]': (1, 1, 0), '[111]': (1, 1, 1)}
poled_expected = {'tetragonal': [1, 2, 3], 'orthorhombic': [4, 1, 3],
                  'rhombohedral': [4, 2, 1]}
stress_expected = {'tetragonal': 2, 'orthorhombic': 8, 'rhombohedral': 8}

# Mirror plane between two neighbouring states, and a start near the saddle.
diagonal_plane = np.array([[1, 1, 0], [0, 0, np.sqrt(2)]]) / np.sqrt(2)
base_plane = np.array([[1.0, 0, 0], [0, 1.0, 0]])
passes = {'tetragonal': (diagonal_plane, [0.9, 0.05]),
          'orthorhombic': (diagonal_plane, [0.45, 0.91]),
          'rhombohedral': (base_plane, [0.8, 0.7])}

for name in names:
    a, b = coefficients[name]
    states, f_min = lowest_states(a, b)
    assert len(states) == atom_count[name]
    images = np.array([W @ np.array(axes[name]) for W in parent], dtype=float)
    images /= np.linalg.norm(images, axis=1)[:, None]
    lengths = np.linalg.norm(states, axis=1)
    units = states / lengths[:, None]
    assert np.allclose((units @ images.T).max(axis=1), 1, atol=1e-9)
    divisor = {'tetragonal': 1, 'orthorhombic': 1 + a / 4,
               'rhombohedral': 1 + a / 3}[name]
    assert np.allclose(lengths**2, 1 / divisor, atol=1e-7)
    assert abs(f_min + 1 / divisor) < 1e-9
    print(f'{name}: a = {a}, b = {b}, energy minima {len(states)}, '
          f'P = {P0 * lengths[0]:.2f} uC/cm2, depth {-U0 * f_min:.2f} J/cm3')

    poled_counts, remanence = [], []
    for direction in fields.values():
        unit = np.array(direction) / np.linalg.norm(direction)
        in_field, _ = lowest_states(a, b, e=unit * poling * P0 / U0)
        projection = states @ unit
        favoured = np.sum(projection > projection.max() - 1e-6)
        assert len(in_field) == favoured
        poled_counts.append(len(in_field))
        remanence.append(P0 * projection.max())
    assert poled_counts == poled_expected[name]
    print('  lowest states in poling field: ' + ', '.join(
        f'{d} {c}' for d, c in zip(fields, poled_counts)))
    print('  ideal remanence along field (uC/cm2): ' + ', '.join(
        f'{d} {r:.2f}' for d, r in zip(fields, remanence)))

    n_depol = len(lowest_states(a, b, k=k_depol)[0])
    n_stress = len(lowest_states(a, b, k=k_stress)[0])
    assert n_depol == 4 and n_stress == stress_expected[name]
    print(f'  lowest states: unscreened (001) plate {n_depol}, '
          f'tension along [001] {n_stress}')

    plane, guess = passes[name]
    fit = minimize(lambda q: energy(q @ plane, a, b), guess, method='BFGS',
                   jac=lambda q: plane @ gradient(q @ plane, a, b),
                   options={'gtol': 1e-8})
    saddle = fit.x @ plane
    assert np.abs(gradient(saddle, a, b)).max() < 1e-6
    hessian = np.array([(gradient(saddle + h * d, a, b)
                         - gradient(saddle - h * d, a, b)) / (2 * h)
                        for d in np.eye(3)])
    assert np.sum(np.linalg.eigvalsh((hessian + hessian.T) / 2) < -1e-3) == 1
    normal = np.cross(plane[0], plane[1])
    sides = descend(np.array([saddle + 0.02 * normal,
                              saddle - 0.02 * normal]), a, b)
    assert np.allclose(energy(sides, a, b), f_min, atol=1e-8)
    assert np.linalg.norm(sides[0] - sides[1]) > 0.1
    barrier = U0 * (energy(saddle, a, b) - f_min)       # J/cm3
    ratio_cell = barrier * 1e6 * (cell_nm * 1e-9)**3 / (k_B * T)
    ratio_block = barrier * 1e6 * (block_nm * 1e-9)**3 / (k_B * T)
    assert ratio_cell < 1 < ratio_block
    print(f'  rotation barrier {barrier:.3f} J/cm3: '
          f'{ratio_cell:.4f} kT per cell, {ratio_block:.0f} kT per block')

assert poling < breakdown < depol_field
print(f'Unscreened plate at P0: field {depol_field:.1f} MV/cm, '
      f'energy {depol_energy:.0f} J/cm3')
print(f'Stress energy at P0: {stress_energy:.2f} J/cm3')
print(f'Poling energy at P0: {poling * P0:.2f} J/cm3')
print(f'Poling field / breakdown field: {poling / breakdown:.2f}')
print(f'Unscreened field / breakdown field: {depol_field / breakdown:.1f}')
print('finished without a failed check')
```

Running it gives:

```
Parent point operations: 48
tetragonal: kept operations 8, domain states 6, strain states 3
  angles from one state to the others: 90.0 deg x4, 180.0 deg x1
orthorhombic: kept operations 4, domain states 12, strain states 6
  angles from one state to the others: 60.0 deg x4, 90.0 deg x2, 120.0 deg x4, 180.0 deg x1
rhombohedral: kept operations 6, domain states 8, strain states 4
  angles from one state to the others: 70.5 deg x3, 109.5 deg x3, 180.0 deg x1
Polarization along (u,u,v): domain states 24
Polarization along (u,v,0): domain states 24
Polarization along (u,v,w): domain states 48
Rhombohedral with antiphase tilt: domain states 16, cell multiplication 2
Inputs: P0 = 25 uC/cm2, U0 = 3 J/cm3, T = 300 K
Inputs: cell edge 0.4 nm, block edge 10 nm
Inputs: poling field 0.01 MV/cm, rough breakdown 1.0 MV/cm
Inputs: background permittivity 10 (relative)
Inputs: tension 100 MPa, strain anisotropy 1 %
tetragonal: a = 1.0, b = 0.0, energy minima 6, P = 25.00 uC/cm2, depth 3.00 J/cm3
  lowest states in poling field: [001] 1, [110] 2, [111] 3
  ideal remanence along field (uC/cm2): [001] 25.00, [110] 17.68, [111] 14.43
  lowest states: unscreened (001) plate 4, tension along [001] 2
  rotation barrier 0.600 J/cm3: 0.0093 kT per cell, 145 kT per block
orthorhombic: a = -0.6, b = 6.0, energy minima 12, P = 27.12 uC/cm2, depth 3.53 J/cm3
  lowest states in poling field: [001] 4, [110] 1, [111] 3
  ideal remanence along field (uC/cm2): [001] 19.17, [110] 27.12, [111] 22.14
  lowest states: unscreened (001) plate 4, tension along [001] 8
  rotation barrier 0.365 J/cm3: 0.0056 kT per cell, 88 kT per block
rhombohedral: a = -0.6, b = 0.0, energy minima 8, P = 27.95 uC/cm2, depth 3.75 J/cm3
  lowest states in poling field: [001] 4, [110] 2, [111] 1
  ideal remanence along field (uC/cm2): [001] 16.14, [110] 22.82, [111] 27.95
  lowest states: unscreened (001) plate 4, tension along [001] 8
  rotation barrier 0.221 J/cm3: 0.0034 kT per cell, 53 kT per block
Unscreened plate at P0: field 28.2 MV/cm, energy 353 J/cm3
Stress energy at P0: 1.00 J/cm3
Poling energy at P0: 0.25 J/cm3
Poling field / breakdown field: 0.01
Unscreened field / breakdown field: 28.2
finished without a failed check
```
